# Wafer curvature from the spacing of two reflected laser beams: a program that tests the result

```python
# Result under test: two parallel beams reflected near normal incidence from a
# wafer that bends from flat to radius R change their spacing at distance L by
# the fraction 2 L / R; a change of 0.1 percent at L = 1 m means R = 2 km.
# Symbols: kappa = 1/R (positive: reflecting face convex), d = beam spacing,
# alpha = angle of incidence, M = biaxial modulus, h = thickness.
# The example is an AlN film on a silicon wafer with rough typical values.
import numpy as np
import mpmath as mp
from scipy.constants import g

mp.mp.dps = 40


def spot_spacing(kappa, d, L, alpha=0, divergence=0):
    """Trace two rays off the circle z + kappa (x^2 + z^2)/2 = 0."""
    kappa, d, L, alpha = [mp.mpf(v) for v in (kappa, d, L, alpha)]
    sa, ca = mp.sin(alpha), mp.cos(alpha)
    spots = []
    for side in (-1, 1):
        px, pz = side * d / 2 * ca, side * d / 2 * sa
        angle = alpha + side * mp.mpf(divergence) / 2
        vx, vz = mp.sin(angle), -mp.cos(angle)
        c = pz + kappa * (px**2 + pz**2) / 2
        b = -(vz + kappa * (px * vx + pz * vz))
        t = 2 * c / (b + mp.sqrt(b**2 - 2 * kappa * c))
        qx, qz = px + t * vx, pz + t * vz
        nx, nz = kappa * qx, 1 + kappa * qz      # unit normal of the circle
        vn = vx * nx + vz * nz
        wx, wz = vx - 2 * vn * nx, vz - 2 * vn * nz
        # detector plane is perpendicular to the central reflected direction
        s = (L - qx * sa - qz * ca) / (wx * sa + wz * ca)
        spots.append((qx + s * wx) * ca - (qz + s * wz) * sa)
    return spots[1] - spots[0]


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# ---------- optics: radius from the change of spacing ----------
L = 1.0                 # m
fraction = 1e-3         # relative change of spacing
d = 0.010               # m
R = 2 * L / fraction
kappa = 1 / R

kappa_traced = mp.findroot(
    lambda k: spot_spacing(k, d, L) / mp.mpf(d) - 1 - mp.mpf(fraction),
    (1e-4, 1e-3))
R_traced = float(1 / kappa_traced)
assert close(R_traced, R, 1e-6)

for spacing in (0.005, 0.010, 0.020):            # the spacing must cancel
    for sign in (1, -1):                         # convex widens, concave narrows
        change = spot_spacing(sign * kappa, spacing, L) / mp.mpf(spacing) - 1
        assert close(change, sign * 2 * L / R, 1e-6)

opening = float(spot_spacing(kappa, d, 2 * L) - spot_spacing(kappa, d, L)) / L
assert close(opening, 2 * d / R, 1e-6)           # reflection doubles the tilt

for degrees in (5, 30):
    alpha = np.radians(degrees)
    change = spot_spacing(kappa, d, L, alpha) / mp.mpf(d) - 1
    assert close(change, 2 * L / (R * np.cos(alpha)), 1e-6)
alpha_small = np.radians(5)
oblique_change = float(spot_spacing(kappa, d, L, alpha_small) / mp.mpf(d) - 1)
oblique_excess = oblique_change / fraction - 1

false_divergence = 2 * d / R                     # flat wafer, imperfect beams
false_change = float(spot_spacing(0, d, L, 0, false_divergence) / mp.mpf(d) - 1)
assert close(false_change, fraction, 1e-6)

# ---------- elasticity: film stress and thermal bending ----------
h_s, h_f, a = 725e-6, 100e-9, 0.100              # m
M_s, M_f = 180e9, 450e9                          # Pa
expansion_s, expansion_f = 2.6e-6, 4.2e-6        # 1/K
density_s = 2330.0                              # kg/m^3
nu, nu_low = 0.28, 0.06                          # silicon, two directions


def relaxed_curvature(film_thickness, free_strain_s, free_strain_f):
    """Minimize elastic energy over uniform strain and curvature."""
    nodes, weights = np.polynomial.legendre.leggauss(8)
    A, rhs = np.zeros((2, 2)), np.zeros(2)
    top = 0.5 + film_thickness / h_s             # heights in units of h_s
    layers = ((-0.5, 0.5, M_s, free_strain_s), (0.5, top, M_f, free_strain_f))
    for low, high, modulus, free_strain in layers:
        z = (low + high) / 2 + (high - low) / 2 * nodes
        w = (high - low) / 2 * weights * modulus / M_s
        shape = np.array([np.ones_like(z), z])
        A += (shape * w) @ shape.T
        rhs += (shape * w) @ (free_strain(z) * np.ones_like(z))
    return np.linalg.solve(A, rhs)[1] / h_s


def zero(z):
    return 0.0 * z


force = -M_s * h_s**2 * kappa / 6                # N/m, tension positive
stress = force / h_f
errors = []
for thickness in (h_f, h_f / 10):                # same force, thinner film
    strain = -force / (thickness * M_f)
    bent = relaxed_curvature(thickness, zero, lambda z: strain + 0 * z)
    errors.append(bent / kappa - 1)
assert abs(errors[0]) < 2e-3
assert close(errors[0] / errors[1], 10, 0.02)    # error vanishes with thickness

delta_T = kappa * h_s / expansion_s              # hotter on the film side
bent = relaxed_curvature(0.0, lambda z: expansion_s * delta_T * z, zero)
assert close(bent, kappa, 1e-9)

mismatch = expansion_f - expansion_s
kappa_per_K = 6 * M_f * mismatch * h_f / (M_s * h_s**2)
bent = relaxed_curvature(h_f, lambda z: expansion_s + 0 * z,
                         lambda z: expansion_f + 0 * z)
assert close(bent, kappa_per_K, 2e-3)            # finite film thickness remains

# ---------- gravity on a wafer supported at its edge ----------
load = density_s * g * h_s


def gravity_curvature(poisson):
    return 3 * (3 + poisson) * load * a**2 / (4 * M_s * h_s**3)


def gravity_curvature_grid(poisson, n=400):
    """Solve the plate equation for the slope by finite differences."""
    stiffness = M_s * (1 - poisson) * h_s**3 / (12 * (1 - poisson**2))
    x = np.linspace(0, 1, n + 1)                 # radius in units of a
    dx = x[1]
    A, rhs = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    A[0, 0] = 1
    for i in range(1, n):
        A[i, i - 1] = 1 / dx**2 - 1 / (2 * dx * x[i])
        A[i, i] = -2 / dx**2 - 1 / x[i]**2
        A[i, i + 1] = 1 / dx**2 + 1 / (2 * dx * x[i])
        rhs[i] = -load * a**3 * x[i] / (2 * stiffness)
    A[n, n - 2:] = [1 / (2 * dx), -4 / (2 * dx), 3 / (2 * dx) + poisson]
    slope = np.linalg.solve(A, rhs)
    return slope[1] / (dx * a)


for poisson in (nu, nu_low):
    assert close(gravity_curvature_grid(poisson), gravity_curvature(poisson), 1e-3)
kappa_g = gravity_curvature(nu)
anisotropy = 1 - gravity_curvature(nu_low) / kappa_g

# the sagging wafer is concave seen from above; then the film bends it
before = spot_spacing(-kappa_g, d, L)
after = spot_spacing(-kappa_g + kappa, d, L)
prebent_change = float(after / before - 1)
assert close(prebent_change, 2 * L * kappa / (1 - 2 * L * kappa_g), 1e-6)
assert close((after - before) / mp.mpf(d), 2 * L * kappa, 1e-6)

# ---------- numbers for the text ----------
print("OPTICS")
print(f"distance to detector L            {L:.3f} m")
print(f"beam spacing d                    {d*1e3:.1f} mm")
print(f"relative change of spacing        {fraction*100:.3f} percent")
print(f"change of spacing                 {fraction*d*1e6:.2f} um")
print(f"slope difference between spots    {d/R*1e6:.3f} urad")
print(f"opening of reflected beams, traced {opening*1e6:.3f} urad")
print(f"curvature change                  {kappa:.3e} 1/m")
print(f"radius from formula               {R:.3f} m = {R/1e3:.3f} km")
print(f"radius from ray tracing           {R_traced:.3f} m")
print(f"formula minus tracing, relative   {R/R_traced-1:.1e}")
print(f"signal excess at 5 deg incidence  {oblique_excess*100:.2f} percent")
print(f"divergence imitating the signal   {false_divergence*1e6:.2f} urad")
print("AlN FILM ON SILICON, ROUGH TYPICAL INPUTS")
print(f"wafer thickness                   {h_s*1e6:.0f} um")
print(f"wafer diameter                    {2*a*1e3:.0f} mm")
print(f"film thickness                    {h_f*1e9:.0f} nm")
print(f"biaxial modulus, silicon          {M_s/1e9:.0f} GPa")
print(f"biaxial modulus, AlN              {M_f/1e9:.0f} GPa")
print(f"thermal expansion, silicon        {expansion_s*1e6:.1f} ppm/K")
print(f"thermal expansion, AlN            {expansion_f*1e6:.1f} ppm/K")
print(f"density, silicon                  {density_s:.0f} kg/m^3")
print(f"Poisson ratio, two directions     {nu:.2f} and {nu_low:.2f}")
print("FILM RESULTS (tension positive)")
print(f"film force per width              {force:.2f} N/m")
print(f"film stress                       {stress/1e6:.1f} MPa")
print(f"bow, centre to edge               {kappa*a**2/2*1e6:.2f} um")
print("NEGLECTED EFFECTS")
print(f"finite film thickness, curvature  {errors[0]*100:.2f} percent")
print(f"wafer weight per area             {load:.2f} Pa")
print(f"gravity curvature at centre       {kappa_g:.2e} 1/m")
print(f"gravity radius at centre          {1/kappa_g:.0f} m")
print(f"gravity curvature / signal        {kappa_g/kappa:.1f}")
print(f"its drop with low Poisson ratio   {anisotropy*100:.1f} percent")
print(f"spacing change on sagging wafer   {prebent_change*100:.4f} percent")
print(f"excess over flat-start signal     {(prebent_change/fraction-1)*100:.2f} percent")
print(f"through-wafer dT giving signal    {delta_T:.3f} K")
print(f"curvature from uniform heating    {kappa_per_K:.2e} 1/m per K")
print(f"same, relative to signal          {kappa_per_K/kappa*100:.2f} percent per K")
print("no test failed")
```

Printed output:

```
OPTICS
distance to detector L            1.000 m
beam spacing d                    10.0 mm
relative change of spacing        0.100 percent
change of spacing                 10.00 um
slope difference between spots    5.000 urad
opening of reflected beams, traced 10.000 urad
curvature change                  5.000e-04 1/m
radius from formula               2000.000 m = 2.000 km
radius from ray tracing           2000.000 m
formula minus tracing, relative   -6.3e-09
signal excess at 5 deg incidence  0.38 percent
divergence imitating the signal   10.00 urad
AlN FILM ON SILICON, ROUGH TYPICAL INPUTS
wafer thickness                   725 um
wafer diameter                    200 mm
film thickness                    100 nm
biaxial modulus, silicon          180 GPa
biaxial modulus, AlN              450 GPa
thermal expansion, silicon        2.6 ppm/K
thermal expansion, AlN            4.2 ppm/K
density, silicon                  2330 kg/m^3
Poisson ratio, two directions     0.28 and 0.06
FILM RESULTS (tension positive)
film force per width              -7.88 N/m
film stress                       -78.8 MPa
bow, centre to edge               2.50 um
NEGLECTED EFFECTS
finite film thickness, curvature  -0.12 percent
wafer weight per area             16.57 Pa
gravity curvature at centre       5.94e-03 1/m
gravity radius at centre          168 m
gravity curvature / signal        11.9
its drop with low Poisson ratio   6.7 percent
spacing change on sagging wafer   0.1012 percent
excess over flat-start signal     1.20 percent
through-wafer dT giving signal    0.139 K
curvature from uniform heating    4.57e-06 1/m per K
same, relative to signal          0.91 percent per K
no test failed
```
